# Total spin from spin-assigned wave functions: pure and mixed estimators: verification in Python

```python
# Result under test: for an antisymmetric N-electron state with S_z = hbar*M, M=(nu-nd)/2,
# and spin-assigned function F(R) (first nu electrons up, the other nd down),
#   (S^2 F)/hbar^2 = [M(M+1)+nd] F(R) - sum_{i up, j down} F(P_ij R),  P_ij swaps r_i, r_j,
# so <S^2> = M(M+1)+nd - sum <F(P_ij R)/F(R)>, with weight |F|^2 (pure, VMC) or
# Phi*Psi_T (mixed). Helium: full CI, free projection, fixed-node pockets for
# Psi_T = A + eps*S (A lowest triplet, S ground singlet). Atomic units inside, SI printed.
import numpy as np
from itertools import permutations
from math import factorial
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.constants import physical_constants as pc, hbar, e as qe
from pyscf import gto
from pyscf.fci import spin_op

Eh = pc['Hartree energy'][0]
a0 = pc['Bohr radius'][0]
tau_au = hbar / Eh
aJ = Eh * 1e18
rng = np.random.default_rng(7)

# ---------- explicit spin algebra on a small lattice ----------
def sgn(p):
    return (-1) ** sum(p[i] > p[j] for i in range(len(p)) for j in range(i + 1, len(p)))

def antisym_group(F, group):
    out = np.zeros_like(F)
    for p in permutations(group):
        ax = list(range(F.ndim))
        for g, q in zip(group, p):
            ax[g] = q
        out = out + sgn(p) * F.transpose(ax)
    return out

def spin_assign(F, nu, nd):
    return antisym_group(antisym_group(F, list(range(nu))), list(range(nu, nu + nd)))

def full_psi(F, nu, nd):
    N = nu + nd
    chi = np.zeros((2,) * N)
    chi[(0,) * nu + (1,) * nd] = 1
    T = np.multiply.outer(F, chi)
    out = sum(sgn(p) * T.transpose(p + tuple(N + q for q in p)) for p in permutations(range(N)))
    return out / (factorial(nu) * factorial(nd))

spin_mats = [np.array(m, dtype=complex) / 2 for m in
             ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]

def total(s, T):
    N = T.ndim // 2
    return sum(np.moveaxis(np.tensordot(s, T, axes=(1, N + i)), 0, N + i) for i in range(N))

def s2_explicit(T):
    return sum(total(s, total(s, T)) for s in spin_mats)

def const(nu, nd):
    M = (nu - nd) / 2
    return M * (M + 1) + nd

def exchanged(F, nu, nd):
    out = np.zeros_like(F)
    for i in range(nu):
        for j in range(nu, nu + nd):
            out = out + np.swapaxes(F, i, j)
    return out

def ratio_estimator(G, F, nu, nd):
    ok = abs(F) > 1e-12 * abs(F).max()
    w = G.conj()[ok] * F[ok]
    return const(nu, nd) - np.sum(w * exchanged(F, nu, nd)[ok] / F[ok]) / np.sum(w)

def explicit_value(G, F, nu, nd):
    TG, TF = full_psi(G, nu, nd), full_psi(F, nu, nd)
    return np.vdot(TG, s2_explicit(TF)) / np.vdot(TG, TF)

def crand(shape):
    return rng.normal(size=shape) + 1j * rng.normal(size=shape)

L, worst = 4, 0.0
for nu, nd in [(1, 1), (2, 0), (2, 1), (1, 2), (2, 2), (3, 1), (1, 3), (3, 2)]:
    N = nu + nd
    F = spin_assign(crand((L,) * N), nu, nd)
    G = spin_assign(crand((L,) * N), nu, nd)
    T = full_psi(F, nu, nd)
    pick = (Ellipsis,) + (0,) * nu + (1,) * nd
    assert np.allclose(T[pick], F)
    assert np.allclose(total(spin_mats[2], T), (nu - nd) / 2 * T)
    dev = abs(s2_explicit(T)[pick] - (const(nu, nd) * F - exchanged(F, nu, nd))).max()
    d_pure = abs(explicit_value(F, F, nu, nd) - ratio_estimator(F, F, nu, nd))
    d_mix = abs(explicit_value(G, F, nu, nd) - ratio_estimator(G, F, nu, nd))
    worst = max(worst, dev, d_pure, d_mix)
    Ma = abs(nu - nd) / 2
    assert explicit_value(F, F, nu, nd).real > Ma * (Ma + 1) - 1e-10
assert worst < 1e-9
print(f"hbar^2 = {hbar**2:.6e} J^2 s^2")
print(f"lattice: largest deviation formula vs Pauli algebra = {worst:.1e} hbar^2")
raw = crand((L,) * 3)
assert abs(explicit_value(raw, raw, 2, 1) - ratio_estimator(raw, raw, 2, 1)) > 1e-2

up, dn = np.linalg.qr(crand((L, 2)))[0], np.linalg.qr(crand((L, 2)))[0]
def det_pair(u, d):
    return spin_assign(np.einsum('a,b,c,d->abcd', u[:, 0], u[:, 1], d[:, 0], d[:, 1]), 2, 2)
D = det_pair(up, dn)
assert abs(explicit_value(D, D, 2, 2) - (2 - np.sum(abs(up.conj().T @ dn) ** 2))) < 1e-10
u = rng.normal(size=(L, L))
u = (u + u.T) / 2
idx = np.indices((L,) * 4)
def jastrow(parallel):
    return np.exp(sum((parallel if (i < 2) == (j < 2) else 1.0) * u[idx[i], idx[j]]
                      for i in range(4) for j in range(i + 1, 4)))
Fs, Fd = det_pair(up, up) * jastrow(1.0), det_pair(up, up) * jastrow(0.5)
s_sym, s_dep = explicit_value(Fs, Fs, 2, 2).real, explicit_value(Fd, Fd, 2, 2).real
assert abs(s_sym) < 1e-10 and s_dep > 1e-5
assert abs(s_dep - ratio_estimator(Fd, Fd, 2, 2)) < 1e-10
print(f"lattice Jastrow S^2: symmetric {abs(s_sym):.6f}, spin-dependent {s_dep:.6f} hbar^2")

# ---------- helium full CI in the unsymmetrised product basis ----------
ns = 18
basis = [[0, [0.004 * 2.3 ** k, 1.0]] for k in range(ns)]
basis += [[1, [x, 1.0]] for x in (0.4, 1.2, 3.6)] + [[2, [1.5, 1.0]]]
mol = gto.M(atom='He 0 0 0', basis={'He': basis}, verbose=0)
sv, su = np.linalg.eigh(mol.intor('int1e_ovlp'))
X = su @ np.diag(sv ** -0.5) @ su.T
kin, nuc = X @ mol.intor('int1e_kin') @ X, X @ mol.intor('int1e_nuc') @ X
eri = np.einsum('abcd,ap,bq,cr,ds->pqrs', mol.intor('int2e'), X, X, X, X, optimize=True)
eri = (eri + eri.transpose(2, 3, 0, 1)) / 2
def ci(n):
    h, I = (kin + nuc)[:n, :n], np.eye(n)
    H = np.kron(h, I) + np.kron(I, h)
    H = H + eri[:n, :n, :n, :n].transpose(0, 2, 1, 3).reshape(n * n, n * n)
    return np.linalg.eigh((H + H.T) / 2)
def swap(v):
    n = int(round(np.sqrt(v.size)))
    return v.reshape(n, n).T.ravel()
def s2(g, f):
    return g @ (f - swap(f)) / (g @ f)
n = mol.nao
E, U = ci(n)
Es, _ = ci(ns)
def second_quantised(v):
    return spin_op.spin_square0((v / np.linalg.norm(v)).reshape(n, n), n, (1, 1))[0]
for k, target in ((0, 0.0), (1, 2.0)):
    assert abs(s2(U[:, k], U[:, k]) - target) < 1e-8
    assert abs(second_quantised(U[:, k]) - target) < 1e-8
gap = E[1] - E[0]
print("basis: s 0.004*2.3^k (k=0..17), p 0.4 1.2 3.6, d 1.5, in 1/a0^2; "
      f"1/a0^2 = {a0**-2:.5e} m^-2")
print(f"CI singlet E = {E[0]*aJ:.5f} aJ, S^2 = {abs(s2(U[:,0],U[:,0])):.6f} hbar^2")
print(f"CI triplet E = {E[1]*aJ:.5f} aJ, S^2 = {s2(U[:,1],U[:,1]):.6f} hbar^2")
print(f"CI gap = {gap*aJ:.5f} aJ = {gap*Eh/qe:.3f} eV")
print(f"hbar/gap = {tau_au/gap*1e18:.3f} as")
print(f"triplet M=1, empty sum: S^2 = {const(2,0):.1f} hbar^2")

# ---------- contaminated nodeless trial exp(-a r1 - b r2) ----------
a, b = 2.0, 1.4
ov = (2 * np.sqrt(a * b) / (a + b)) ** 3
vmc = 1 - ov ** 2
ns_mc = 2_000_000
ratio = np.exp((a - b) * (rng.gamma(3, 1 / (2 * a), ns_mc) - rng.gamma(3, 1 / (2 * b), ns_mc)))
err = ratio.std() / np.sqrt(ns_mc)
assert abs(1 - ratio.mean() - vmc) < 5 * err
assert abs(np.mean(ratio ** 2) - 1) < 5 * np.std(ratio ** 2) / np.sqrt(ns_mc)
print(f"a = {a/a0:.5e} m^-1, b = {b/a0:.5e} m^-1")
print(f"orbital overlap = {ov:.6f}, <P12> = {ov**2:.6f}")
print(f"VMC S^2 formula = {vmc:.6f} hbar^2")
print(f"VMC S^2 sampled = {1-ratio.mean():.5f} +- {err:.5f} hbar^2 ({ns_mc} points)")
print(f"ratio variance: sampled {ratio.var():.4f}, 1-<P>^2 = {1-ov**4:.4f}")
orb = [np.linalg.eigh(kin + z / 2 * nuc)[1][:, 0] for z in (a, b)]
trial = np.outer(orb[0], orb[1]).ravel()
assert abs(s2(trial, trial) - vmc) < 2e-4
assert abs(second_quantised(trial) - s2(trial, trial)) < 1e-9
def project(t_as):
    return U @ (np.exp(-(E - E[0]) * t_as * 1e-18 / tau_au) * (U.T @ trial))
for t in (25, 50, 100):
    mix, half, full = s2(project(t), trial), project(t / 2), project(t)
    assert abs(mix - second_quantised(half)) < 1e-9
    print(f"tau = {t} as: mixed {mix:.4e}, pure(tau/2) {s2(half,half):.4e}, "
          f"pure(tau) {s2(full,full):.4e} hbar^2")
rate = np.log(s2(project(450), trial) / s2(project(500), trial)) / (50e-18 / tau_au)
assert abs(rate / gap - 1) < 0.03   # higher triplets still add about one per cent
print(f"decay time of mixed, 450-500 as window = {tau_au/rate*1e18:.2f} as")
print(f"extrapolated 2*mixed-VMC at 500 as = {2*s2(project(500),trial)-s2(trial,trial):.5f} hbar^2")

# ---------- s-wave helium on a radial grid, fixed-node pockets ----------
Rmax = 30.0
def swave(ngrid):
    r = Rmax * np.expm1(5 * np.arange(ngrid + 1) / ngrid) / np.expm1(5)
    h, ri = np.diff(r), r[1:-1]
    w = (h[:-1] + h[1:]) / 2
    off = -0.5 / h[1:-1] / np.sqrt(w[:-1] * w[1:])
    h1 = sp.diags([off, 0.5 * (1 / h[:-1] + 1 / h[1:]) / w - 2 / ri, off], [-1, 0, 1])
    I = sp.identity(ri.size)
    H = (sp.kron(h1, I) + sp.kron(I, h1) + sp.diags(1 / np.maximum.outer(ri, ri).ravel())).tocsc()
    v0 = rng.random(H.shape[0])
    eS, S = eigsh(H, k=1, sigma=-3.0, v0=v0)
    eT, A = eigsh(H, k=1, sigma=-2.2, v0=v0)
    S, A = S[:, 0] * np.sign(S.sum()), A[:, 0]
    assert abs(s2(S, S)) < 1e-8 and abs(s2(A, A) - 2) < 1e-8
    return H.tocsr(), eS[0], eT[0], S, A

def pocket(H, psi, side):
    ins = np.flatnonzero(side * psi > 0)
    out = np.flatnonzero(side * psi <= 0)
    rows = H[ins]
    node_potential = rows[:, out] @ psi[out] / psi[ins]
    ev, v = eigsh((rows[:, ins] + sp.diags(node_potential)).tocsc(), k=1, sigma=-2.6,
                  v0=abs(psi[ins]))
    v = v[:, 0] * np.sign(v.sum())
    assert v.min() > -1e-8
    phi = np.zeros_like(psi)
    phi[ins] = side * v
    w = phi[ins] * psi[ins]
    return ev[0], phi, 1 - np.sum(w * swap(psi)[ins] / psi[ins]) / w.sum()

Hc, eSc, eTc, Sc, Ac = swave(80)
H, eS, eT, S, A = swave(160)
richS, richT = (4 * eS - eSc) / 3, (4 * eT - eTc) / 3
assert abs(richS - Es[0]) < 5e-4 and abs(richT - Es[1]) < 5e-4   # basis and h^4 errors
print(f"grid radius = {Rmax*a0:.4e} m, 160 intervals")
print(f"s-wave singlet: grid {eS*aJ:.4f}, h->0 {richS*aJ:.4f}, s-only CI {Es[0]*aJ:.4f} aJ")
print(f"s-wave triplet: grid {eT*aJ:.4f}, h->0 {richT*aJ:.4f}, s-only CI {Es[1]*aJ:.4f} aJ")
print(f"s-wave grid gap = {(eT-eS)*aJ:.5f} aJ")
eps = 0.05
psi = A + eps * S
vmc_fn = s2(psi, psi)
assert abs(vmc_fn - 2 / (1 + eps ** 2)) < 1e-8
Ep, phip, mixp = pocket(H, psi, +1)
Em, phim, mixm = pocket(H, psi, -1)
assert Ep < eT < Em and mixp < 2 < mixm
for Ex, mx in ((Ep, mixp), (Em, mixm)):
    assert abs(mx - (2 - 2 * (eT - Ex) / (eT - eS))) < 1e-7
mix_coarse = pocket(Hc, Ac + eps * Sc, +1)[2]
assert abs((2 - mix_coarse) / (2 - mixp) - 1) < 0.05
purep = s2(phip, phip)
assert abs(purep - 1) < 0.1 and abs(2 * mixp - vmc_fn - purep) > 0.8
Aplus, Aminus = np.where(A > 0, A, 0), np.where(A < 0, A, 0)
slope = 2 * (Aplus @ S) / (Aplus @ A)
small = 5e-4
slope_num = (2 - pocket(H, A + small * S, +1)[2]) / small
assert abs(slope_num / slope - 1) < 0.05   # second-order term in eps
al, be = 1.0, 0.5
two = al * Aplus + be * Aminus
assert abs(s2(two, two) - (1 + 2 * al * be / (al ** 2 + be ** 2))) < 1e-6
print(f"eps = {eps}: VMC S^2 = {vmc_fn:.5f} hbar^2")
print(f"larger pocket:  E = {Ep*aJ:.5f} aJ, E_T-E = {(eT-Ep)*aJ:.5f} aJ")
print(f"smaller pocket: E = {Em*aJ:.5f} aJ, E_T-E = {(eT-Em)*aJ:.5f} aJ")
print(f"mixed S^2: larger {mixp:.5f}, smaller {mixm:.5f} hbar^2")
print(f"mixed S^2 larger pocket, 80 intervals = {mix_coarse:.5f} hbar^2")
print(f"larger pocket: extrapolated {2*mixp-vmc_fn:.5f}, pure {purep:.5f} hbar^2")
print(f"population transfer time hbar/(E- - E+) = {tau_au/(Em-Ep)*1e15:.3f} fs")
print(f"<A+|S> = {Aplus@S:.5f}, <A+|A> = {Aplus@A:.5f}")
print(f"slope of 2-mixed: formula {slope:.4f}, at eps={small} {slope_num:.4f} hbar^2")
print(f"eps = 0, amplitudes {al}, {be}: pure {s2(two,two):.5f}, mixed {s2(two,A):.5f} hbar^2")
print("verified")
```

Printed output:

```
hbar^2 = 1.112122e-68 J^2 s^2
lattice: largest deviation formula vs Pauli algebra = 5.5e-15 hbar^2
lattice Jastrow S^2: symmetric 0.000000, spin-dependent 0.004483 hbar^2
basis: s 0.004*2.3^k (k=0..17), p 0.4 1.2 3.6, d 1.5, in 1/a0^2; 1/a0^2 = 3.57106e+20 m^-2
CI singlet E = -12.65078 aJ, S^2 = 0.000000 hbar^2
CI triplet E = -9.48141 aJ, S^2 = 2.000000 hbar^2
CI gap = 3.16937 aJ = 19.782 eV
hbar/gap = 33.274 as
triplet M=1, empty sum: S^2 = 2.0 hbar^2
a = 3.77945e+10 m^-1, b = 2.64562e+10 m^-1
orbital overlap = 0.953653, <P12> = 0.909454
VMC S^2 formula = 0.090546 hbar^2
VMC S^2 sampled = 0.09050 +- 0.00029 hbar^2 (2000000 points)
ratio variance: sampled 0.1729, 1-<P>^2 = 0.1729
tau = 25 as: mixed 2.9447e-02, pure(tau/2) 2.9447e-02, pure(tau) 1.1524e-02 hbar^2
tau = 50 as: mixed 1.1524e-02, pure(tau/2) 1.1524e-02, pure(tau) 2.0790e-03 hbar^2
tau = 100 as: mixed 2.0790e-03, pure(tau/2) 2.0790e-03, pure(tau) 8.5198e-05 hbar^2
decay time of mixed, 450-500 as window = 33.07 as
extrapolated 2*mixed-VMC at 500 as = -0.09055 hbar^2
grid radius = 1.5875e-09 m, 160 intervals
s-wave singlet: grid -12.5550, h->0 -12.5518, s-only CI -12.5518 aJ
s-wave triplet: grid -9.4822, h->0 -9.4792, s-only CI -9.4792 aJ
s-wave grid gap = 3.07282 aJ
eps = 0.05: VMC S^2 = 1.99501 hbar^2
larger pocket:  E = -9.55079 aJ, E_T-E = 0.06860 aJ
smaller pocket: E = -9.43955 aJ, E_T-E = -0.04264 aJ
mixed S^2: larger 1.95535, smaller 2.02775 hbar^2
mixed S^2 larger pocket, 80 intervals = 1.95533 hbar^2
larger pocket: extrapolated 1.91569, pure 0.99790 hbar^2
population transfer time hbar/(E- - E+) = 0.948 fs
<A+|S> = 0.16824, <A+|A> = 0.50000
slope of 2-mixed: formula 0.6730, at eps=0.0005 0.6745 hbar^2
eps = 0, amplitudes 1.0, 0.5: pure 1.80000, mixed 2.00000 hbar^2
verified
```
